# Self-image constant and exchange energy in a cubic Ewald cell: test program

```python
# Result under test (atomic units). N electrons in a simple cubic cell of side L,
# volume L^3, periodic, uniform neutralising background, G = 2 pi n / L:
#   interaction = sum_{i<j} vE(ri-rj) + N xi/2,  vE(r) = (4pi/L^3) sum_{G!=0} e^{iGr}/G^2,
#   xi = lim_{r->0} [vE(r) - 1/r] = -2.8373/L.
# Plane-wave determinant: ex = -(1/2N) sum_spin sum_{k!=k'} 4pi/(L^3 |k-k'|^2) + xi/2.
# Twist average: ex(L) - ex(bulk) -> 3 (xi L)/(4 kF L^2); without xi/2 the error -> -xi/2.
# rs: radius per electron, kF: Fermi wave vector, S: Hartree-Fock structure factor,
# nx: exchange hole, alpha: Ewald parameter. Tests use L = 1 unless L is passed.
import numpy as np
from scipy.special import erf, erfc
from scipy.integrate import quad, dblquad
from scipy.constants import physical_constants as pc

pi = np.pi
HARTREE_EV = pc['Hartree energy in eV'][0]
BOHR_A = pc['Bohr radius'][0] * 1e10
E2 = HARTREE_EV * BOHR_A  # e^2/(4 pi eps0) in eV angstrom


def integer_cube(m, drop_zero=True):
    a = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(a, a, a, indexing='ij'), -1).reshape(-1, 3).astype(float)
    return n[(n**2).sum(1) > 0] if drop_zero else n


def smooth_part(points, L=1.0, alpha_L=3.5):
    """vE(r) - 1/r for the minimum-image r, by the Ewald split."""
    r = np.atleast_2d(np.asarray(points, float))
    r = r - L * np.round(r / L)
    d = np.linalg.norm(r, axis=1)
    al = alpha_L / L
    safe = np.where(d > 1e-12, d, 1.0)
    out = np.where(d > 1e-12, -erf(al * safe) / safe, -2 * al / np.sqrt(pi))
    for R in integer_cube(2) * L:
        dist = np.linalg.norm(r - R, axis=1)
        out = out + erfc(al * dist) / dist
    m = int(np.ceil(6 * alpha_L / pi))
    n = integer_cube(m)
    n = n[(n**2).sum(1) <= m * m]
    n2 = (n**2).sum(1)
    coef = np.exp(-pi**2 * n2 / alpha_L**2) / (pi * n2 * L)
    return out + np.cos(2 * pi / L * r @ n.T) @ coef - pi / (al**2 * L**3)


def v_ewald(points, L=1.0):
    r = np.atleast_2d(np.asarray(points, float))
    r = r - L * np.round(r / L)
    return smooth_part(r, L) + 1 / np.linalg.norm(r, axis=1)


def pair_sum(pos, L=1.0):
    i, j = np.triu_indices(len(pos), 1)
    return v_ewald(pos[i] - pos[j], L).sum()


# self-image constant: alpha independence and its four pieces
XI = smooth_part([0, 0, 0])[0]
for a in (2.5, 3.0, 5.0):
    assert abs(smooth_part([0, 0, 0], alpha_L=a)[0] - XI) < 1e-11
assert abs(XI + 2.8373) < 5e-5
a0 = 3.0
n = integer_cube(8)
nn = np.linalg.norm(n, axis=1)
pieces = [(erfc(a0 * nn) / nn).sum(), (np.exp(-pi**2 * nn**2 / a0**2) / (pi * nn**2)).sum(),
          -2 * a0 / np.sqrt(pi), -pi / a0**2]
assert abs(sum(pieces) - XI) < 1e-11
print("alpha*L = %.1f (dimensionless); pieces of xi*L follow" % a0)
for lab, p in zip(("real-space", "reciprocal", "-2 alpha L/sqrt(pi)", "-pi/(alpha L)^2"), pieces):
    print("  %s = %.8f (dimensionless)" % (lab, p))
print("xi*L Ewald = %.8f, half = %.8f (dimensionless)" % (XI, XI / 2))

# direct lattice sum over growing cubes with background, no Ewald split
cube_c = 3 * np.log(2 + np.sqrt(3)) - pi / 2
cube_quad = 1.5 * dblquad(lambda y, x: 1 / np.sqrt(0.25 + x * x + y * y),
                          -0.5, 0.5, -0.5, 0.5, epsabs=1e-12, epsrel=1e-12)[0]
assert abs(cube_c - cube_quad) < 1e-9


def direct_smooth(r):
    r = np.asarray(r, float)
    xs, ys = [], []
    for m in (8, 16, 24, 32):
        s = 2 * m + 1
        ys.append((1 / np.linalg.norm(r - integer_cube(m), axis=1)).sum() - cube_c * s * s
                  + 2 * pi / 3 * r @ r - pi / 6)
        xs.append(289.0 / s**2)
    return np.polyfit(xs, ys, 3)[-1], ys[0]


xi_direct, xi_m8 = direct_smooth([0, 0, 0])
assert abs(xi_direct - XI) < 1e-7
point = np.array([0.31, -0.17, 0.42])
assert abs(direct_smooth(point)[0] - smooth_part(point)[0]) < 1e-6
print("cube constant c = %.8f, pi/6 = %.8f (dimensionless)" % (cube_c, pi / 6))
print("xi*L direct: M=8 %.8f, extrapolated %.8f (dimensionless)" % (xi_m8, xi_direct))

# Poisson equation and the r^2 term
h = 1e-3
lap = (v_ewald(point + h * np.eye(3)).sum() + v_ewald(point - h * np.eye(3)).sum()
       - 6 * v_ewald(point)[0]) / h**2
assert abs(lap - 4 * pi) < 1e-2
small = np.array([0.01, 0.02, -0.015])
assert abs((smooth_part(small)[0] - XI) / (small @ small) - 2 * pi / 3) < 1e-2

# energy of smeared charges minus bare self-energy, extrapolated to point charges
pos4 = np.array([[.1, .1, .1], [.55, .2, .35], [.3, .7, .6], [.8, .6, .9]])
n = integer_cube(24)
n2 = (n**2).sum(1)
rho2 = np.abs(np.exp(2j * pi * n @ pos4.T).sum(1))**2
smeared = [(rho2 * np.exp(-pi**2 * n2 / a**2) / (2 * pi * n2)).sum() - 4 * a / np.sqrt(pi)
           for a in (10.0, 13.0)]
slope = (smeared[0] - smeared[1]) / (1 / 100 - 1 / 169)
u_point = smeared[0] - slope / 100
assert abs(slope - 16 * pi / 2) < 1e-7
assert abs(u_point - (pair_sum(pos4) + 4 * XI / 2)) < 1e-8
print("four charges, energy*L: field %.8f, pairs %.8f, N xi L/2 %.8f (dimensionless)"
      % (u_point, pair_sum(pos4), 2 * XI))

# one lattice seen as a 2x2x2 supercell fixes the coefficient of xi
sites = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)], float)
xi_double = smooth_part([0, 0, 0], L=2.0)[0]
coefficient = pair_sum(sites, 2.0) / 8 / (XI - xi_double)
assert abs(coefficient - 0.5) < 1e-10
print("coefficient of xi from supercell = %.8f (dimensionless)" % coefficient)


def gamma_shell(n2max):
    k = integer_cube(int(np.sqrt(n2max)), False)
    k = k[(k**2).sum(1) <= n2max]
    d2 = ((k[:, None] - k[None])**2).sum(-1)
    lattice = (1 / d2[d2 > 0]).sum()
    N = 2 * len(k)
    return N, lattice, -lattice / (N * pi), k


# real-space quadrature in six pyramids, which absorbs the 1/r singularity
g, w = np.polynomial.legendre.leggauss(16)
T, X, Y = np.meshgrid((g + 1) / 2, g / 2, g / 2, indexing='ij')
wt = (3 * T**2 * np.einsum('i,j,k->ijk', w / 2, w / 2, w / 2)).ravel()
pts = np.stack([T * X, T * Y, T / 2], -1).reshape(-1, 3)
vq = v_ewald(pts)
assert abs(wt @ vq) < 1e-8
N14, lattice14, bare14, k14 = gamma_shell(1)
nx = -2 / N14 * np.abs(np.exp(2j * pi * pts @ k14.T).sum(1))**2
assert abs(wt @ nx + 1) < 1e-9
assert abs(0.5 * wt @ ((N14 + nx) * vq) - bare14) < 1e-8
hole_energy = 0.5 * wt @ (nx * (vq - XI))
assert abs(hole_energy - (bare14 + XI / 2)) < 1e-8

# Metropolis sampling of the 14-electron determinant (two independent 7x7 factors)
half = integer_cube(5)
half = half[((half**2).sum(1) <= 25) & (half @ np.array([400., 20., 1.]) > 0)]
hn2 = (half**2).sum(1)


def pair_sum_batch(pos, al=4.0):
    N = pos.shape[1]
    i, j = np.triu_indices(N, 1)
    d = pos[:, i] - pos[:, j]
    d -= np.round(d)
    tot = np.full(len(pos), -len(i) * pi / al**2)
    for R in integer_cube(1, False):
        dist = np.sqrt(((d - R)**2).sum(-1))
        tot += (erfc(al * dist) / dist).sum(1)
    s2 = np.abs(np.exp(2j * pi * (pos @ half.T)).sum(1))**2
    return tot + (s2 - N) @ (np.exp(-pi**2 * hn2 / al**2) / (pi * hn2))


def orbitals(x):
    return np.concatenate([np.ones(x.shape[:-1] + (1,)), np.cos(2 * pi * x), np.sin(2 * pi * x)], -1)


rng = np.random.default_rng(7)
walk = rng.random((2000, 7, 3))
mat = orbitals(walk)
logd = np.linalg.slogdet(mat)[1]
samples = []
for sweep in range(44):
    for e in range(7):
        trial = rng.random((2000, 3))
        new = mat.copy()
        new[:, e] = orbitals(trial)
        lognew = np.linalg.slogdet(new)[1]
        ok = np.log(rng.random(2000)) < 2 * (lognew - logd)
        walk[ok, e] = trial[ok]
        mat[ok] = new[ok]
        logd[ok] = lognew[ok]
    if sweep >= 20 and (sweep - 19) % 3 == 0:
        samples.append(pair_sum_batch(walk.reshape(1000, 14, 3)) / 14)
assert abs(samples[-1][0] * 14 - pair_sum(walk.reshape(1000, 14, 3)[0])) < 1e-4
per_walker = np.mean(samples, axis=0)
mc_mean, mc_err = per_walker.mean(), per_walker.std(ddof=1) / np.sqrt(1000)
assert abs(mc_mean - bare14) < 4 * mc_err and mc_err < 0.02


def structure_factor(q, kf):
    return np.where(q < 2 * kf, 3 * q / (4 * kf) - q**3 / (16 * kf**3), 1.0)


def twist_bare(N):
    kfL = (3 * pi**2 * N)**(1 / 3)
    nv = np.linalg.norm(integer_cube(int(kfL / pi) + 1), axis=1)
    return -((1 - structure_factor(2 * pi * nv, kfL)) / (2 * pi * nv**2)).sum(), kfL


bulk_quad = -quad(lambda q: 1 - float(structure_factor(q, 1.0)), 0, 2)[0] / pi
assert abs(bulk_quad + 3 / (4 * pi)) < 1e-10

# explicit grid of twists; tolerance set by counting grid points in a sphere
kk = integer_cube(2, False)
d2 = ((kk[:, None] - kk[None])**2).sum(-1)
weight = np.where(d2 > 0, 1 / np.where(d2 > 0, d2, 1), 0.0)
ax = np.arange(40)
tw = np.stack(np.meshgrid(ax + 0.31, ax + 0.57, ax + 0.83, indexing='ij'), -1).reshape(-1, 3) / 40 - 0.5
bare_tw14, kfL14 = twist_bare(14)
k2 = (tw**2).sum(1)[:, None] + 2 * tw @ kk.T + (kk**2).sum(1)[None]
occ = (k2 < (kfL14 / (2 * pi))**2).astype(float)
mean_N = 2 * occ.sum(1).mean()
grid_bare = -((occ @ weight) * occ).sum(1).mean() / (14 * pi)
assert abs(mean_N / 14 - 1) < 5e-3 and abs(grid_bare / bare_tw14 - 1) < 5e-3

# worked example
rs = 1.0
kf = (9 * pi / 4)**(1 / 3) / rs
bulk = -3 * kf / (4 * pi) * E2


def side(N):
    return (4 * pi * N / 3)**(1 / 3) * rs


L14 = side(14)
u = E2 / L14
print("e^2/(4 pi eps0) = %.6f eV angstrom" % E2)
print("rs = %.1f angstrom (%.5f bohr), kF = %.5f 1/angstrom" % (rs, rs / BOHR_A, kf))
print("bulk ex = %.5f eV (%.6f hartree)" % (bulk, bulk / HARTREE_EV))
print("N=14: L = %.5f angstrom, e^2/L = %.5f eV, xi = %.5f eV" % (L14, u, XI * u))
print("N=14: sum 1/|n-n'|^2 per spin = %.4f, bare sum*L = %.6f (dimensionless)" % (lattice14, bare14))
print("N=14: bare sum = %.5f eV, xi/2 = %.5f eV" % (bare14 * u, XI / 2 * u))
tot14 = (bare14 + XI / 2) * u
print("N=14: ex = %.5f eV (%.6f hartree)" % (tot14, tot14 / HARTREE_EV))
print("N=14: hole integral = %.8f electrons, hole quadrature ex = %.5f eV" % (wt @ nx, hole_energy * u))
print("N=14 Monte Carlo, %d configurations: pair part = %.4f +- %.4f eV"
      % (1000 * len(samples), mc_mean * u, mc_err * u))
print("N=14 Monte Carlo with xi/2: ex = %.4f eV" % ((mc_mean + XI / 2) * u))
print("N=14 twist grid 40^3: mean N = %.4f, bare = %.5f eV, from S(G) %.5f eV"
      % (mean_N, grid_bare * u, bare_tw14 * u))
print("Gamma: N, L (angstrom), bare, xi/2, ex, error bare, error ex (eV)")
for n2max in (1, 2, 3, 5, 9):
    N, _, bare, _ = gamma_shell(n2max)
    L = side(N)
    b, x = bare * E2 / L, XI / 2 * E2 / L
    assert abs(b + x - bulk) < 0.5 * abs(b - bulk)
    print("  %d %.4f %.4f %.4f %.4f %.4f %.4f" % (N, L, b, x, b + x, b - bulk, b + x - bulk))
print("Twist avg: N, L (angstrom), xi/2, ex, error bare, error ex, predicted (eV)")
scaled = []
for N in (14, 54, 1000, 10000, 100000):
    bare, kfL = twist_bare(N)
    L = side(N)
    err_bare = bare + 3 * kfL / (4 * pi)
    err_full = err_bare + XI / 2
    if N >= 1000:
        # next terms are of relative order 1/(kF L)^2 with a coefficient below about 3
        assert abs(err_full * kfL - 0.75 * XI) < 5 / kfL**2
        assert abs(err_bare + XI / 2) < 2.5 / kfL
    scaled.append((N, err_bare, err_full * kfL))
    f = E2 / L
    print("  %d %.4f %.5f %.5f %.5f %.6f %.6f" % (N, L, XI / 2 * f, (bare + XI / 2) * f,
                                                 err_bare * f, err_full * f, 0.75 * XI / kfL * f))
print("Scaled errors (dimensionless): N, bare error*L, full error*kF*L^2")
for row in scaled:
    print("  %d %.5f %.5f" % row)
print("limits: -xi L/2 = %.5f, 3 xi L/4 = %.5f (dimensionless)" % (-XI / 2, 0.75 * XI))
print("ALL CHECKS PASSED")
```

Running it gives:

```
alpha*L = 3.0 (dimensionless); pieces of xi*L follow
  real-space = 0.00013256 (dimensionless)
  reciprocal = 0.89677331 (dimensionless)
  -2 alpha L/sqrt(pi) = -3.38513750 (dimensionless)
  -pi/(alpha L)^2 = -0.34906585 (dimensionless)
xi*L Ewald = -2.83729748, half = -1.41864874 (dimensionless)
cube constant c = 2.38007736, pi/6 = 0.52359878 (dimensionless)
xi*L direct: M=8 -2.83738626, extrapolated -2.83729748 (dimensionless)
four charges, energy*L: field -8.84749802, pairs -3.17290306, N xi L/2 -5.67459496 (dimensionless)
coefficient of xi from supercell = 0.50000000 (dimensionless)
e^2/(4 pi eps0) = 14.399645 eV angstrom
rs = 1.0 angstrom (1.88973 bohr), kF = 1.91916 1/angstrom
bulk ex = -6.59742 eV (-0.242451 hartree)
N=14: L = 3.88513 angstrom, e^2/L = 3.70635 eV, xi = -10.51601 eV
N=14: sum 1/|n-n'|^2 per spin = 25.5000, bare sum*L = -0.579779 (dimensionless)
N=14: bare sum = -2.14886 eV, xi/2 = -5.25801 eV
N=14: ex = -7.40687 eV (-0.272197 hartree)
N=14: hole integral = -1.00000000 electrons, hole quadrature ex = -7.40687 eV
N=14 Monte Carlo, 8000 configurations: pair part = -2.1705 +- 0.0239 eV
N=14 Monte Carlo with xi/2: ex = -7.4285 eV
N=14 twist grid 40^3: mean N = 13.9989, bare = -2.38652 eV, from S(G) -2.38690 eV
Gamma: N, L (angstrom), bare, xi/2, ex, error bare, error ex (eV)
  14 3.8851 -2.1489 -5.2580 -7.4069 4.4486 -0.8095
  38 5.4195 -3.3519 -3.7694 -7.1212 3.2456 -0.5238
  54 6.0929 -3.7632 -3.3527 -7.1159 2.8342 -0.5185
  114 7.8162 -4.1554 -2.6135 -6.7690 2.4420 -0.1715
  246 10.1005 -4.7060 -2.0225 -6.7285 1.8914 -0.1311
Twist avg: N, L (angstrom), xi/2, ex, error bare, error ex, predicted (eV)
  14 3.8851 -5.25801 -7.64491 4.21051 -1.047492 -1.057782
  54 6.0929 -3.35273 -7.02612 2.92404 -0.428698 -0.430083
  1000 16.1199 -1.26725 -6.65887 1.20580 -0.061454 -0.061444
  10000 34.7293 -0.58821 -6.61066 0.57497 -0.013237 -0.013238
  100000 74.8220 -0.27302 -6.60027 0.27017 -0.002852 -0.002852
Scaled errors (dimensionless): N, bare error*L, full error*kF*L^2
  14 1.13603 -2.10727
  54 1.23725 -2.12112
  1000 1.34985 -2.12830
  10000 1.38672 -2.12792
  100000 1.40383 -2.12793
limits: -xi L/2 = 1.41865, 3 xi L/4 = -2.12797 (dimensionless)
ALL CHECKS PASSED
```
